Why a d0 metal ethyl can be agostic yet resist elimination

**Definitions and conventions**

A metal ethyl M–CH₂–CH₃ has a beta-agostic contact when a C–H bond of its outer carbon leans on the metal and shares its electron pair with it. Beta-hydride elimination moves that hydrogen to the metal and leaves a bound alkene:

M–C₂H₅ → H–M(C₂H₄)

The product is the alkene hydride. A d0 metal has no electrons left in its d orbitals once the bonding pairs are counted with the ligands. In [H₂Zr–C₂H₅]⁺, zirconium has four valence electrons; three anionic ligands and the positive charge account for all four.

Energies are in eV. The elimination energy is

E_elim = E(alkene hydride) − E(agostic ethyl),

positive when elimination is uphill. Binding energies are positive when the alkene is bound. For alkene complexes the metal is at the origin, the alkene lies on the z axis and its C=C bond is parallel to x. The filled bonding orbital of the double bond is π; its empty antibonding partner is π*.

To "resist" elimination means here that the alkene hydride lies higher in energy. It does not mean that elimination is forbidden.

**A model with two orbitals**

Take one orbital on the metal and one on the ligand. Assume first that they are orthogonal and that electron repulsion can be absorbed into their energies. Put the lower orbital at 0, the upper at Δ > 0, and let β couple them. The levels E satisfy

(0 − E)(Δ − E) − β² = 0
E² − ΔE − β² = 0
E± = Δ/2 ± √(Δ²/4 + β²).

The lower level falls below 0 by

s = √(Δ²/4 + β²) − Δ/2.

Since E₊ + E₋ = Δ, the upper level rises by the same s. The energy gained on coupling therefore depends on the electron count:

- no electrons: 0
- two electrons: 2s
- four electrons: 2s − 2s = 0

For Δ = 4.0 eV and β = 1.5 eV, the root is √(4 + 2.25) = 2.5 eV. Thus s = 0.5 eV and two electrons gain 1.0 eV.

Two limits show what controls the gain. For |β| much smaller than Δ,

s = (Δ/2)[√(1 + 4β²/Δ²) − 1] ≈ (Δ/2)(2β²/Δ²) = β²/Δ,

so a wide gap weakens the interaction. When Δ tends to zero, s tends to |β|, and the coupling alone sets the gain.

Three interactions can now be classified:

1. Agostic contact: filled C–H orbital, empty metal orbital. Two electrons, gain 2s.
2. Alkene donation: filled π, empty metal orbital. Two electrons, gain 2s.
3. Back-donation: metal d orbital and empty π*. With a d pair the gain is 2s; at d0 both orbitals are empty and the gain is 0.

Each interaction has its own Δ and β. The first two need an empty metal orbital, which a d0 centre has. The third needs a filled one, which it lacks. A good acceptor of C–H electrons can thus be unable to give electrons to the alkene that elimination would create.

**Which d pair can help**

A d pair must also have the right symmetry. Under x → −x, both π* and d_xz change sign. Under y → −y, both stay the same, but d_xy changes sign. Reflecting the overlap integral S of d_xy with π* in the plane y = 0 gives S = −S, hence S = 0. The Hamiltonian is unchanged by this reflection, so β vanishes for the same reason.

In a Hartree–Fock calculation on NbH₃ with ethylene 2.4 Å away, measured to the middle of the C=C bond, the filled d_xz orbital overlaps π* by 0.239. The overlap for d_xy is zero to the four decimals printed.

**What overlap adds**

Real orbitals on neighbouring atoms are not orthogonal. With overlap S, the level equation becomes

−E(Δ − E) − (β − ES)² = 0
(1 − S²)E² − (Δ − 2βS)E − β² = 0.

The sum of the roots is (Δ − 2βS)/(1 − S²). Four electrons fill both levels twice, so their energy changes by

2[(Δ − 2βS)/(1 − S²) − Δ] = 2(ΔS² − 2βS)/(1 − S²).

For S > 0 and the usual bonding sign β < 0, this is positive: two filled orbitals repel. A d_xz pair can gain energy from π* and still lose energy against filled alkene orbitals of its own symmetry. Back-donation is therefore not the same as the net change in binding.

**The energy balance**

Let "open" denote the ethyl without the agostic contact, and define

E_free = E(metal hydride) + E(free alkene) − E(open)
E_agostic = E(open) − E(agostic)
D = E(metal hydride) + E(free alkene) − E(alkene hydride).

Adding the first two and subtracting the third cancels the separated fragments and the open ethyl:

E_free + E_agostic − D = E(alkene hydride) − E(agostic) = E_elim.

In E_free, an M–C and a C–H bond are exchanged for an M–H bond and the π bond of the alkene. With E_free and D held fixed, a stronger agostic contact makes elimination more uphill. Back-donation enters through D; its absence removes one possible contribution to D.

**A zirconium ethyl**

The cation [H₂Zr–C₂H₅]⁺ is a stripped model of an electrophilic zirconium alkyl. Its energies were computed by Hartree–Fock and by second-order perturbation theory (MP2), which adds an estimate of the missing electron correlation. The basis is def2-SVP with a core potential on the metal, 6-31G* on carbon and 6-31G on hydrogen. Geometries are idealised, with short scans instead of full optimisation.

Closing the Zr–C–C angle from 115° to 84° and letting the facing C–H bond lengthen from 1.09 to 1.15 Å brings its hydrogen to 2.04 Å from zirconium. Together these changes lower the energy by 0.17 eV in Hartree–Fock and 0.39 eV in MP2. The open reference has an eclipsed methyl group. A staggered open form was not computed; if it lies lower, as is usual for a methyl group, both gains shrink. This choice does not affect E_elim, because E_free changes by the opposite amount. In Hartree–Fock, the stretch alone costs 0.038 eV in the open ethyl but releases 0.014 eV in the closed one. The closed geometry thus favours a longer C–H bond, as expected if its electrons are shared with the metal. The total gain also contains bending strain and electrostatic attraction, so it is not a pure measure of orbital donation.

The MP2 balance is

E_elim = 2.287 + 0.385 − 1.744 = 0.928 eV = 89.6 kJ/mol.

Hartree–Fock gives 0.363 eV, or 35.0 kJ/mol. Its best alkene distance is 2.8 Å, the longest in the scan, so a longer distance might lower this value. At these geometries both methods find elimination uphill, but their difference of 0.57 eV leaves its size uncertain. Full relaxation or a larger basis could change it further. It was also not tested whether the alkene hydride is a stable minimum or would slide back to the ethyl; the estimates below assume that it is a minimum.

The d0 product does not bind its alkene weakly: D is 1.74 eV in MP2. Donation from π and attraction to the positive charge remain available. Elimination is uphill because this binding does not repay E_free and the lost agostic contact.

**Measuring the missing term**

Back-donation can be probed by removing every ethylene basis function with the symmetry of π* and solving for the orbitals again. The rise in energy is called the π* channel energy. It includes small contributions from other filled orbitals, so it need not vanish at d0.

The comparison uses T-shaped MH₃ fragments and ethylene held rigid in its free shape, all in Hartree–Fock. Each binding energy is measured from free ethylene and the free fragment with the same d orbital filled. At 2.4 Å:

- YH₃, d0: channel 0.045 eV, binding −0.550 eV
- NbH₃, d_xy pair: channel 0.037 eV, binding −0.006 eV
- NbH₃, d_xz pair: channel 0.723 eV, binding 0.706 eV

The two niobium cases share their nuclei, geometry and electron count; the orbital holding the d pair differs. Moving the pair from d_xy to d_xz raises the channel energy by 0.69 eV and the binding by 0.71 eV. The π* population rises from 0.02 to 0.42 electrons. A mismatched d pair behaves much like no d pair as far as π* is concerned.

The advantage shrinks when each state may choose the better of the two distances computed, 2.4 and 2.7 Å. The d_xz state then binds ethylene more strongly by 0.21 eV, because the d_xy complex prefers the longer distance. With only two distances, this figure is approximate, and a wider scan could change it.

In the cation [MoH₃]⁺ at 2.7 Å, the order reverses. The d_xz pair has the larger channel energy, 0.084 against 0.037 eV, yet binds ethylene less strongly by 0.14 eV. Repulsion between the d_xz pair and filled alkene orbitals of the same symmetry could contribute, but the origin of the reversal was not resolved. The small channel energy would fit a d pair held tightly by the positive charge, which widens Δ, or a more compact d orbital, which lowers |β|; the two were not separated.

These numbers limit the explanation. Lowering the zirconium product by the whole niobium channel energy would leave 0.928 − 0.723 ≈ 0.2 eV uphill. Using the net advantage of 0.21 eV would leave about 0.7 eV. This transfer between metals is an illustration, not a prediction, but it shows that missing back-donation is one part of the balance and need not be the whole of it.

The free NbH₃ fragment with its closed d_xz pair also lies 1.45 eV above a triplet in Hartree–Fock. Measured from that triplet, the rigid complex would be unbound by about 0.7 eV. The comparison isolates an orbital interaction; it does not establish that this small niobium complex is stable.

**From energy to rate**

A path that ends at the alkene hydride has a highest point no lower than its end, so the elimination barrier is at least E_elim. If entropy and zero-point changes are neglected, transition-state theory gives

k ≤ (k_B T/h) exp(−E_elim/k_B T).

At 400 K, the MP2 energy gives a ceiling of order 10 s⁻¹, and the lower Hartree–Fock energy gives one of order 10⁸ s⁻¹. Neither ceiling by itself makes elimination slow on a laboratory time scale. The stronger restriction is on the equilibrium: with the same neglect, the ratio of alkene hydride to agostic ethyl is exp(−E_elim/k_B T). With k_B T = 0.0345 eV this is of order 10⁻¹² for the MP2 energy and 10⁻⁵ for the Hartree–Fock energy. A molecule that does eliminate will nearly always return unless something removes the product.

Loss of ethylene as a gas is one such exit. At 400 K and 1 Torr, the translation and rotation of the released molecule contribute a free-energy gain of 1.03 eV. The hydride left behind is lighter than the ethyl and has much smaller moments of inertia; counting the translation and rotation of all three species lowers the net gain to about 0.85 eV. The MP2 cost of reaching separated hydride and ethylene is 2.67 eV, so about 1.8 eV remains unpaid in this model, with vibrations neglected. Lower pressure and higher temperature favour loss, but here they would have to do much more.

Another exit is direct transfer of the beta hydrogen to an incoming alkene. If both are ethylene, the products are again a metal ethyl and ethylene, so the overall energy change is zero. This route need not pass through the alkene hydride, and E_elim sets no lower bound on its barrier.

**Relation to real precursors**

A precursor is here a volatile metal compound whose vapour is used to deposit a film. The temperature and pressure above are illustrative values for such a vapour. The bare cation is a poor stand-in for a neutral compound with larger ligands. Charge matters greatly: at 2.7 Å, ethylene binds to [ZrH₃]⁺ by 1.10 eV but to neutral YH₃ by 0.20 eV, although the metal changes as well. Yttrium is also larger, and its binding is still rising steeply between 2.4 and 2.7 Å, so a longer distance may narrow this gap. If D alone fell by this difference of 0.9 eV, E_elim would rise from 0.9 to about 1.8 eV. The other terms would change too, so this indicates sensitivity and is not a corrected value. Basis-set superposition, zero-point energy, relaxation of the alkene in the comparison, solvent and counterions are also left out.

Ethyl compounds of titanium(IV) and zirconium(IV) can be thermally fragile, so an uphill alkene hydride is no guarantee of shelf life. An agostic contact shows that the metal can accept electrons. Whether elimination follows depends also on what the metal can give back, on the bonds exchanged, and on whether the alkene can escape. The main computed values are in the numerical output below.

Numbers as computed

```
Model gap, coupling: 4.0, 1.5 eV
Model gain for 0, 2, 4 electrons: 0.000, 1.000, 0.000 eV
Zr-C-C angle, open and agostic: 115, 84 deg
Agostic Zr...H and C-H distances: 2.04, 1.15 angstrom
C-H stretch 1.09 to 1.15 angstrom, open: 0.038 eV
Same C-H stretch, closed: -0.014 eV
HF best Zr to C=C midpoint distance in scan: 2.8 angstrom
HF open ethyl to free hydride + alkene: 1.657 eV
HF agostic gain: 0.167 eV
HF alkene binding in d0 product: 1.462 eV
HF elimination energy: 0.363 eV = 35.0 kJ/mol
HF agostic ethyl to separated products: 1.824 eV
MP2 best Zr to C=C midpoint distance in scan: 2.6 angstrom
MP2 open ethyl to free hydride + alkene: 2.287 eV
MP2 agostic gain: 0.385 eV
MP2 alkene binding in d0 product: 1.744 eV
MP2 elimination energy: 0.928 eV = 89.6 kJ/mol
MP2 agostic ethyl to separated products: 2.672 eV
YH3, charge 0, alkene distance: 2.4, 2.7 angstrom
Y d0 binding: -0.550, 0.195 eV
Y d0 pi* population: 0.031, 0.011 electrons
Y d0 pi* channel energy: 0.045, 0.024 eV
NbH3, charge 0, alkene distance: 2.4, 2.7 angstrom
Nb d_xz pair binding: 0.706, 0.672 eV
Nb d_xz pair pi* population: 0.424, 0.211 electrons
Nb d_xz pair pi* channel energy: 0.723, 0.272 eV
Nb d_xy pair binding: -0.006, 0.501 eV
Nb d_xy pair pi* population: 0.019, 0.006 electrons
Nb d_xy pair pi* channel energy: 0.037, 0.017 eV
ZrH3, charge 1, alkene distance: 2.7 angstrom
Zr d0 binding: 1.102 eV
Zr d0 pi* population: 0.009 electrons
Zr d0 pi* channel energy: 0.051 eV
MoH3, charge 1, alkene distance: 2.7 angstrom
Mo d_xz pair binding: 1.323 eV
Mo d_xz pair pi* population: 0.076 electrons
Mo d_xz pair pi* channel energy: 0.084 eV
Mo d_xy pair binding: 1.465 eV
Mo d_xy pair pi* population: 0.006 electrons
Mo d_xy pair pi* channel energy: 0.037 eV
Nb d_xz pair overlap with pi* at 2.4 angstrom: 0.2387
Nb d_xy pair overlap with pi* at 2.4 angstrom: 0.0000
Nb best binding, d_xz minus d_xy: +0.205 eV
Mo best binding, d_xz minus d_xy: -0.142 eV
Free NbH3 closed d_xz pair above UHF triplet: 1.450 eV
Temperature and ethylene pressure: 400 K, 1 Torr
Rate ceiling from MP2 elimination energy: 1.68e+01 1/s
Free-energy gain of released ethylene gas: 1.029 eV
```
